# Kane's interband tunnelling rate from the isotropic two-band model

A device calculation for a reverse-biased junction must settle whether interband tunnelling belongs in the carrier continuity equations and, if so, which generation rate to enter at each local field. The exponent settles the first question. The second involves a numerical constant, which differs between the first-order treatment behind Kane's formula and the exact dynamics of the same two-band model.

## Assumptions and result

Hartree atomic units are used: \(\hbar=m_e=e=1\). The electric field exerts a force of constant magnitude \(F\) on an electron, and \(x\) points along that force. The gap is \(E_g\), and \(m_r\) is the reduced electron-hole mass, \(1/m_r=1/m_c+1/m_v\). The Hamiltonian near the direct gap is

\[
H(\mathbf k)=\frac{E_g}{2}\beta+v\,\boldsymbol\alpha\cdot\mathbf k,
\qquad v^2=\frac{E_g}{4m_r}. \tag{1}
\]

The \(4\times4\) Hermitian matrices \(\alpha_x,\alpha_y,\alpha_z,\beta\) square to one and anticommute with each other. Hence \(H^2=E_g^2/4+v^2k^2\), and each band is twofold degenerate, which accounts for spin. The band separation is

\[
E_c-E_v=2\sqrt{\frac{E_g^2}{4}+v^2k^2}
=\sqrt{E_g^2+\frac{E_gk^2}{m_r}}
\simeq E_g+\frac{k^2}{2m_r}, \tag{2}
\]

where the last form holds at small \(k\) and confirms the choice of \(v\).

The valence band is kept filled and the conduction band empty. The motion is coherent, without phonons. Heavy holes, remote bands and the free-electron term \(k^2/2\) are left out.

**Theorem.** Under these assumptions the number of electron-hole pairs generated per volume and time is

\[
G=C\,F^2\sqrt{\frac{m_r}{E_g}}\;
\exp\!\left(-\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2F}\right),
\qquad C=\frac1{2\pi^3}. \tag{3}
\]

If the crossing probability is replaced by the weak-field limit of first-order adiabatic theory, the same expression results with Kane's constant \(C=1/(18\pi)\), larger by the factor \(\pi^2/9\).

In ordinary units \(F\) becomes \(e\mathcal E\), with \(\mathcal E\) the electric field, the prefactor acquires \(1/\hbar^2\), and the exponent acquires \(1/\hbar\).

The proof finds the probability that one electron crosses the gap, counts how many electrons arrive there, and sums over transverse momentum.

## Lemma 1: each transverse momentum is a two-level problem

In a uniform field \(dk_x/dt=F\), while \(\mathbf k_\perp=(k_y,k_z)\) is conserved. Put \(t=0\) at \(k_x=0\). Then

\[
H(t)=vFt\,\alpha_x+M,\qquad
M=\frac{E_g}{2}\beta+v\,\boldsymbol\alpha_\perp\!\cdot\mathbf k_\perp .
\]

*Claim.* \(H(t)\) consists of two identical blocks

\[
h(t)=vFt\,\sigma_x+\Delta\,\sigma_z,\qquad
\Delta^2=\frac{E_g^2}{4}+v^2k_\perp^2. \tag{4}
\]

*Proof.* The cross terms in \(M^2\) cancel by anticommutation, so \(M^2=\Delta^2\). Since \(M\) has zero trace, its eigenvalues \(+\Delta\) and \(-\Delta\) each occur twice. Let \(Me=\Delta e\). Because \(M\) anticommutes with \(\alpha_x\), \(M\alpha_xe=-\alpha_xMe=-\Delta\,\alpha_xe\). The vectors \(e\) and \(\alpha_xe\) therefore span a space that \(H(t)\) does not leave, and in this basis \(H(t)\) is (4). A second eigenvector orthogonal to \(e\) gives the second block. ∎

Transverse momentum thus acts as an increase of the gap from \(E_g\) to \(2\Delta\).

## Lemma 2: the exact crossing probability

*Claim.* An electron that starts in the valence band at \(t\to-\infty\) ends in the conduction band with probability

\[
P=\exp\!\left(-\frac{\pi\Delta^2}{vF}\right). \tag{5}
\]

*Proof.* Use the scaled time \(s=t\sqrt{vF}\) and \(\delta=\Delta/\sqrt{vF}\). In the eigenbasis of \(\sigma_x\) the amplitudes \(a,b\) obey

\[
i a'=s a+\delta b,\qquad i b'=\delta a-s b .
\]

At \(s\to-\infty\) the state \(a\) has the lower energy \(s\) and is the valence state. At \(s\to+\infty\) it has the higher energy and is the conduction state. Remaining in \(a\) therefore means crossing the gap, and \(P=|a(\infty)|^2/|a(-\infty)|^2\) if \(b(-\infty)=0\).

Differentiate the first equation: \(ia''=a+sa'+\delta b'\). The second equation, with \(\delta b=ia'-sa\), gives

\[
\delta b'=-i\delta^2a+is(ia'-sa)=-i\delta^2a-sa'-is^2a .
\]

The terms in \(a'\) cancel, leaving \(a''+(s^2+\delta^2+i)a=0\). Now write \(a=e^{-is^2/2}f\). Then \(a''=e^{-is^2/2}(f''-2isf'-if-s^2f)\), so

\[
f''-2isf'+\delta^2f=0. \tag{6}
\]

Let \(\eta=\delta^2/2\) and \(E(r)=e^{-ir^2/4+irs}\). A solution is

\[
f(s)=\frac{i}{\eta}\int_0^\infty r^{i\eta}\,\partial_rE\,dr, \tag{7}
\]

with the far end of the path turned slightly below the real axis, where \(E\) decays. To check it, differentiate in \(s\), which multiplies \(E\) by \(ir\), and integrate by parts:

\[
f'=i\int_0^\infty r^{i\eta}E\,dr,\qquad
f''=-\int_0^\infty r^{i\eta+1}E\,dr .
\]

From \(\partial_rE=(is-ir/2)E\) follows \(2sE=-2i\partial_rE+rE\). Hence

\[
-2isf'=-2i\int_0^\infty r^{i\eta}\partial_rE\,dr+\int_0^\infty r^{i\eta+1}E\,dr .
\]

The last integral cancels \(f''\). The first cancels \(\delta^2f=2\eta f\), by (7). Equation (6) holds.

Formally (7) is \(\int_0^\infty r^{i\eta-1}E\,dr\), with the oscillation at \(r=0\) removed by integration by parts. For large \(|s|\) the region \(r\sim1/|s|\) contributes, with \(e^{-ir^2/4}\to1\),

\[
\int_0^\infty r^{i\eta-1}e^{irs}dr
=\Gamma(i\eta)\,|s|^{-i\eta}
\begin{cases}e^{-\pi\eta/2},&s>0\\ e^{+\pi\eta/2},&s<0.\end{cases} \tag{8}
\]

This is the gamma integral \(\int_0^\infty r^{z-1}e^{-cr}dr=\Gamma(z)c^{-z}\) with \(c=\mp i|s|\), continued to \(z=i\eta\) by the same integration by parts.

For \(s<0\) the path can be turned into the lower half-plane, where \(e^{irs}\) decays, and nothing else contributes. For \(s>0\) take a straight line from \(0\) to \(s+is\), then the line \(r=2s+(1-i)u/\sqrt2\), which starts at that point. On the first line \(|E|\le e^{-|r|s/(2\sqrt2)}\), which leaves (8). On the second \(|E|=e^{-u^2/4}\) and \(|r|\ge\sqrt2\,s\), so its contribution is of order \(1/s\) and vanishes.

The starting condition also holds: \(\delta b=ia'-sa=ie^{-is^2/2}f'\), and \(f'\) vanishes as \(1/s\) for \(s\to-\infty\). The ratio of the moduli in (8) is \(e^{-\pi\eta}\), so \(P=e^{-2\pi\eta}=e^{-\pi\delta^2}\), which is (5). ∎

**Remark: the exponent as a barrier.** In a static picture the local kinetic energy at position \(x\) is \(Fx\), measured from midgap. Setting \(F^2x^2=\Delta^2+v^2k_x^2\) gives an imaginary \(k_x=i\kappa\) for \(|x|<\Delta/F\). The decay exponent of the probability is

\[
2\int_{-\Delta/F}^{\Delta/F}\frac{\sqrt{\Delta^2-F^2x^2}}{v}\,dx
=\frac2v\cdot\frac{\pi\Delta^2}{2F}=\frac{\pi\Delta^2}{vF},
\]

because the integral is the area of a half-ellipse with semi-axes \(\Delta/F\) and \(\Delta\). At \(k_\perp=0\) the barrier length is \(E_g/F\).

## Lemma 3: the first-order probability

Let \(x=vFt/\Delta\) now be dimensionless, so that \(h=\Delta(x\sigma_x+\sigma_z)\). With \(\tan\theta=x\), the instantaneous eigenvectors are

\[
|c\rangle=\begin{pmatrix}\cos\frac\theta2\\ \sin\frac\theta2\end{pmatrix},\quad
|v\rangle=\begin{pmatrix}-\sin\frac\theta2\\ \cos\frac\theta2\end{pmatrix},\quad
\langle c|\partial_xv\rangle=-\frac12\frac{d\theta}{dx}=-\frac{1}{2(1+x^2)} .
\]

Their energies are \(\pm\Delta\sqrt{1+x^2}\). Expand the state in these vectors with their dynamical phases and keep the valence amplitude equal to one. The Schrödinger equation gives the conduction amplitude

\[
A=\frac12\int_{-\infty}^{\infty}\frac{dx}{1+x^2}\,e^{i\lambda\varphi(x)},\quad
\varphi=\int_0^x\!\sqrt{1+y^2}\,dy,\quad
\lambda=\frac{2\Delta^2}{vF}. \tag{9}
\]

The factor \(\lambda\) comes from \((E_c-E_v)\,dt=2\Delta\sqrt{1+x^2}\;\Delta\,dx/(vF)\).

*Claim.* For \(\lambda\to\infty\), \(A\to(\pi/3)e^{-\pi\lambda/4}\), and therefore \(|A|^2\to(\pi^2/9)P\).

*Proof.* Set \(x=\sinh u\), so that \(\varphi=u/2+\tfrac14\sinh2u\). On the line \(u=p+iq\) with \(0<q<\pi/2\),

\[
|e^{i\lambda\varphi}|=\exp\!\left[-\lambda\left(\frac q2+\frac{\sin2q\,\cosh2p}{4}\right)\right].
\]

The integrand decays at both ends, so the path can be raised until it passes just below \(u=i\pi/2\), that is \(x=i\). There \(\varphi(i)=i\int_0^1\sqrt{1-y^2}\,dy=i\pi/4\), which supplies the exponential.

Let \(\xi=x-i\) and \(w=\varphi-i\pi/4\). To leading order \(1+x^2=2i\xi\), and \(w=\tfrac23\sqrt{2i}\,\xi^{3/2}\). Taking the logarithmic differential gives \(d\xi/\xi=\tfrac23\,dw/w\). Thus

\[
A\simeq\frac12\cdot\frac1{2i}\cdot\frac23\,e^{-\pi\lambda/4}
\int\frac{dw}{w}e^{i\lambda w}
=\frac{e^{-\pi\lambda/4}}{6i}\,2\pi i=\frac\pi3e^{-\pi\lambda/4}.
\]

With \(u=i\pi/2+\zeta\), \(w\simeq-\zeta^3/3\), so along the raised path \(\arg w\) increases from just above \(-2\pi\), through \(-\pi/2\) directly below the pole, to just under \(\pi\). Both ends lie in the upper half of the \(w\) plane, where \(e^{i\lambda w}\) decays. Joining them there leaves one anticlockwise turn round the pole, which gives \(2\pi i\). The important region is \(|w|\sim1/\lambda\), where the next terms in the expansion have relative size \(\xi\sim w^{2/3}\sim\lambda^{-2/3}\). By (5), \(P=e^{-\pi\lambda/2}\), which completes the claim. ∎

**Remark: why first order misses the constant.** Higher orders in the adiabatic coupling carry the same exponential, so a weak field does not remove them from the prefactor; the difference between \(\pi^2/9\) and one shows this. In the opposite limit \(\lambda\to0\), (9) gives \(A\to\tfrac12\int dx/(1+x^2)=\pi/2\), hence a "probability" \(\pi^2/4>1\). The exact result tends to one.

Numerically, \(A\) divided by its weak-field limit is 1.052 at \(\lambda=8\) and 1.0009 at \(\lambda=4096\). Between \(\lambda=512\) and 4096 the deviation falls by 3.98, close to the factor \(8^{2/3}=4\) expected from the correction.

## Proof of the theorem

**Supply.** For one spin state and one value of \(\mathbf k_\perp\), a filled band contains \(dk_x/(2\pi)\) electrons per length in the interval \(dk_x\). The field moves all of them at the rate \(F\), so \(F/(2\pi)\) electrons per length and time pass \(k_x=0\). Each crosses with probability \(P\). Including two spin states,

\[
G=2\int\frac{d^2k_\perp}{(2\pi)^2}\,\frac F{2\pi}\,P(k_\perp). \tag{10}
\]

**Transverse integral.** Insert \(\Delta^2\) from (4) into (5):

\[
P(k_\perp)=P(0)\,e^{-\pi vk_\perp^2/F},\qquad
P(0)=\exp\!\left(-\frac{\pi E_g^2}{4vF}\right). \tag{11}
\]

The dependence is Gaussian without a small-\(k_\perp\) expansion, because \(\Delta^2\) is quadratic in \(k_\perp\). Polar coordinates give

\[
\int\frac{d^2k_\perp}{(2\pi)^2}e^{-\pi vk_\perp^2/F}
=\frac1{2\pi}\int_0^\infty k\,e^{-\pi vk^2/F}dk
=\frac1{2\pi}\cdot\frac F{2\pi v}=\frac F{4\pi^2v}. \tag{12}
\]

The integral runs to infinity, which is justified when the Gaussian is narrow compared with the region where (1) describes the bands.

**Assembly.** Equations (10) to (12) give

\[
G=2\cdot\frac F{2\pi}\cdot\frac F{4\pi^2v}\,P(0)=\frac{F^2}{4\pi^3v}\,P(0).
\]

With \(v=\tfrac12\sqrt{E_g/m_r}\), the prefactor is \(F^2\sqrt{m_r/E_g}/(2\pi^3)\), and the exponent is

\[
\frac{\pi E_g^2}{4vF}=\frac{\pi E_g^2}{2F}\sqrt{\frac{m_r}{E_g}}
=\frac{\pi\sqrt{m_r}\,E_g^{3/2}}{2F}.
\]

This is (3). For the first-order version, \(\lambda(k_\perp)\ge\lambda(0)\), so in weak fields the limit of Lemma 3 applies at every \(k_\perp\). It multiplies the whole integral by \(\pi^2/9\), and \(\frac{\pi^2}{9}\cdot\frac1{2\pi^3}=\frac1{18\pi}\). ∎

The numerical output compares (3) with the time evolution of the four-component model, integrated over transverse momentum. The two agree within the tested tolerance of 0.2% at both fields. A separate test switches a field on in a filled one-dimensional band and confirms the supply rate times \(P\), within 0.5%.

**Remark: where \(F^2\) comes from.** One power of \(F\) is the supply. The other is the transverse area \(F/(4\pi^2v)\) that takes part in tunnelling, which grows with field. With \(d\) free transverse directions, each contributes \(\int dk\,e^{-\pi vk^2/F}/(2\pi)=\sqrt{F/(4\pi^2v)}\), so

\[
G_d=\frac F\pi\left(\frac F{4\pi^2v}\right)^{d/2}P(0).
\]

The same two-band model gives \(F^{3/2}\) in a sheet and \(F\) in a wire, with an unchanged exponent if \(E_g\) and \(v\) are unchanged. The prefactor \(F^2\) thus belongs to a bulk crystal.

**Remark: sensitivity.** Write the exponent as \(B/F\). At fixed \(m_r\),

\[
\frac{\partial\ln G}{\partial\ln F}=2+\frac BF,\qquad
\frac{\partial\ln G}{\partial\ln E_g}=-\frac12-\frac32\,\frac BF .
\]

The choice between the two constants changes \(\ln G\) by \(\ln(\pi^2/9)\approx0.09\). A relative error in the gap outweighs it once that error exceeds about \(0.09/(\tfrac12+\tfrac32B/F)\), a threshold that becomes small for \(B/F\gg1\).

## InAs and GaAs

The inputs are rough sizes for the two materials: \(E_g=0.4\) eV and \(m_r=0.012\) for InAs, \(E_g=1.4\) eV and \(m_r=0.035\) for GaAs. The results show what the model gives for such parameters; they are not precise material predictions.

For InAs, \(E_g=0.01470\) Ha, the prefactor in (3) is \(0.01457\,F^2\), and \(B=3.067\times10^{-4}\) a.u., or \(1.58\times10^8\) V/m. A field of \(5\times10^7\) V/m is \(F=9.7235\times10^{-5}\) a.u. Then \(B/F=3.154\), and

\[
G=0.01457\,(9.7235\times10^{-5})^2e^{-3.154}
=5.88\times10^{-12}\ \text{a.u.}
\]

One atomic unit of \(G\) is \(2.790\times10^{41}\ \mathrm{cm^{-3}\,s^{-1}}\), so \(G=1.6\times10^{30}\ \mathrm{cm^{-3}\,s^{-1}}\).

For GaAs, \(E_g=0.05145\) Ha, the prefactor is \(0.01330\,F^2\), and \(B=3.429\times10^{-3}\) a.u., or \(1.76\times10^9\) V/m. At the same field,

\[
G=0.01330\,(9.7235\times10^{-5})^2e^{-35.270}
=6.06\times10^{-26}\ \text{a.u.},
\]

which is \(1.7\times10^{16}\ \mathrm{cm^{-3}\,s^{-1}}\).

| Field (V/m) | InAs \(B/F\) | InAs \(G\) (cm⁻³ s⁻¹) | GaAs \(B/F\) | GaAs \(G\) (cm⁻³ s⁻¹) |
|---|---|---|---|---|
| \(2\times10^7\) | 7.9 | \(2.3\times10^{27}\) | 88.2 | \(2.9\times10^{-8}\) |
| \(5\times10^7\) | 3.2 | \(1.6\times10^{30}\) | 35.3 | \(1.7\times10^{16}\) |
| \(1\times10^8\) | 1.6 | \(3.2\times10^{31}\) | 17.6 | \(3.1\times10^{24}\) |

The prefactors of the two materials differ by about 10%. The ratio of rates at \(5\times10^7\) V/m, about \(10^{14}\), therefore comes almost entirely from the exponents. Their ratio is \((1.4/0.4)^{3/2}\sqrt{0.035/0.012}=11.2\): the gap contributes a factor 6.5 and the mass 1.7.

At this field the barrier is 8 nm long in InAs and 28 nm in GaAs. A local rate makes sense only if the field varies little over that distance, and the larger \(B/F\) is, the less variation is allowed: a 3% change in \(F\) changes the exponential by about 10% in InAs but by a factor of nearly 3 in GaAs. The transverse \(1/e\) width \(\sqrt{F/(\pi v)}\) is 0.0075 a.u. in InAs and 0.0071 a.u. in GaAs. Multiplied by \(v\) and compared with \(E_g/2\), this is 0.56 in InAs and 0.17 in GaAs. At this width the kinetic part of (2) lies about 7% below its parabolic form in InAs and less than 1% below it in GaAs, so in InAs the transverse integral also probes the non-parabolic part of (2). The exponent relies on the two-band dispersion across the gap in both materials. Adding the split-off band (splitting 0.39 eV in InAs, 0.34 eV in GaAs) at the same \(m_r\) lowers \(B\) by about 1% in InAs and 4% in GaAs, which multiplies the GaAs exponential by about 4 at this field and by about 40 at \(2\times10^7\) V/m. The light-hole mass also depends on the field direction: in GaAs \(m_r\) differs by about 6% between [100] and [111], a factor of about 3 in \(G\) at this field.

Kane's constant raises both rates by 9.7%. The full first-order amplitude (9) is a different approximation at finite field. At \(k_\perp=0\) it overestimates the exact crossing probability by 35% in InAs, where \(\lambda=2.0\), and by 16% in GaAs, where \(\lambda=22\). The InAs case is not in the weak-field regime of Lemma 3, while (5) still holds within the model.

Raising the gap by 5% at fixed \(m_r\) multiplies \(G\) by 0.77 in InAs and by 0.067 in GaAs. A GaAs rate from inputs of this quality is therefore an order-of-magnitude estimate at best, and the 9.7% difference between the constants has no practical weight there. For InAs at this field \(\partial\ln G/\partial\ln E_g=-5.2\), so the difference between the constants equals the effect of a gap error of about 2%, and it cannot matter unless the gap is known at least that well. The bands left out of (1) have a larger effect: in Kane's eight-band model without remote bands (flat heavy-hole band, spin-orbit splitting 0.39 eV, the same \(E_g\) and the same conduction and light-hole \(m_r\)) the InAs rate at this field is about 1.5 times (3), and the excess comes from nonzero \(k_\perp\). The constant \(1/(2\pi^3)\) is exact for model (1), not for the crystal.

The InAs rate also exposes the assumption of fixed occupations. At \(5\times10^7\) V/m it corresponds to \(1.6\times10^{18}\) pairs per cm³ in one picosecond. If the carriers stay that long in the high-field region, they can screen the field and block final states, and (3) must then be solved together with the carrier and field equations. If the field sweeps them out sooner, the density stays lower. For GaAs at \(2\times10^7\) V/m the model rate is negligible, and the direct interband term can be omitted; processes outside the model, such as tunnelling through defects, need their own estimate. Impact ionization is also outside the model. In InAs at all three fields in the table, and in GaAs mainly at the two higher ones, it can multiply the carriers when the high-field region is wide enough, so (3) alone does not give the reverse current there.

## Numbers as computed

```
Tests in model units (gap 1.2, reduced mass 0.5)
F = 0.7: G dynamics 0.000634, formula 0.000634
F = 1.4: G dynamics 0.007191, formula 0.007190
1D pulse (half-gap 0.6, v 1, F 1.5): pairs/length/time 0.11232
  supply rate times crossing probability: 0.11232
First-order amplitude, lambda = 2: real axis 0.24173, contour 0.24173
lambda = 8: first-order amplitude / weak-field limit = 1.05179
lambda = 64: first-order amplitude / weak-field limit = 1.01414
lambda = 512: first-order amplitude / weak-field limit = 1.00361
lambda = 4096: first-order amplitude / weak-field limit = 1.00091
Fall of the deviation for 8-fold lambda: 3.978
Kane constant / exact constant: 1.0966
1 a.u. of generation rate = 2.7899e+41 cm^-3 s^-1
InAs-like: Eg = 0.4 eV = 0.01470 Ha, m_r = 0.012 m_e
  v = 0.5534 a.u.; prefactor G/(F^2 exp) = 0.01457 a.u.
  exponent times F: 3.0667e-04 a.u. = 1.577e+08 V/m
  field 2e+07 V/m = 3.8894e-05 a.u.: exponent 7.885
    G = 8.296e-15 a.u. = 2.314e+27 cm^-3 s^-1
  field 5e+07 V/m = 9.7235e-05 a.u.: exponent 3.154
    G = 5.880e-12 a.u. = 1.640e+30 cm^-3 s^-1
  field 1e+08 V/m = 1.9447e-04 a.u.: exponent 1.577
    G = 1.138e-10 a.u. = 3.176e+31 cm^-3 s^-1
  At 5e+07 V/m:
    barrier length Eg/F = 8.00 nm
    transverse 1/e width sqrt(F/(pi v)) = 0.00748 a.u.
    lambda = 2.008; first-order/exact probability at k_perp = 0: 1.3516
    G with Kane constant = 1.799e+30 cm^-3 s^-1
    factor in G for a gap 5% larger, m_r fixed: 0.7681
GaAs-like: Eg = 1.4 eV = 0.05145 Ha, m_r = 0.035 m_e
  v = 0.6062 a.u.; prefactor G/(F^2 exp) = 0.01330 a.u.
  exponent times F: 3.4294e-03 a.u. = 1.763e+09 V/m
  field 2e+07 V/m = 3.8894e-05 a.u.: exponent 88.174
    G = 1.024e-49 a.u. = 2.856e-08 cm^-3 s^-1
  field 5e+07 V/m = 9.7235e-05 a.u.: exponent 35.270
    G = 6.056e-26 a.u. = 1.689e+16 cm^-3 s^-1
  field 1e+08 V/m = 1.9447e-04 a.u.: exponent 17.635
    G = 1.104e-17 a.u. = 3.079e+24 cm^-3 s^-1
  At 5e+07 V/m:
    barrier length Eg/F = 28.00 nm
    transverse 1/e width sqrt(F/(pi v)) = 0.00715 a.u.
    lambda = 22.453; first-order/exact probability at k_perp = 0: 1.1580
    G with Kane constant = 1.853e+16 cm^-3 s^-1
    factor in G for a gap 5% larger, m_r fixed: 0.0670
Ratio of exponents, GaAs-like / InAs-like: 11.18
Ratio of rates at 5e+07 V/m, InAs-like / GaAs-like: 9.710e+13
```
